# Why a half-metal induces semiconductor gap states in one spin channel

**Q:** I have a half-metal on a semiconductor. Ordinary metals fill the semiconductor gap near the contact with metal-induced gap states. Why should a half-metal do this for only one spin? The semiconductor has no preference between spins.

**A:** It has none, and its decaying solutions are the same for both spins. The difference lies in what those solutions can be joined to on the metal side.

Take a flat, ordered interface, independent electrons, collinear moments, zero temperature and no spin-orbit coupling. No term in the Hamiltonian then turns a spin over, so $H=H_\uparrow\oplus H_\downarrow$, and each spin has its own interface problem at each wavevector $k_\parallel$ along the interface. Choose an energy $E$ inside both the semiconductor gap and the minority gap of the half-metal.

A majority electron can arrive from deep in the metal as a Bloch wave, reflect, and leave a decaying tail in the semiconductor. Incoming waves exist over a continuous range of $E$, so the tails do too. A minority electron has no incoming wave. Any minority state there must decay on both sides, which makes it a bound state of the interface, and at fixed $k_\parallel$ such states are isolated in energy.

So the claim needs two conditions. The majority channel must have Bloch states at that $E$ and $k_\parallel$ which couple to the interface. And what is missing for minority spin is the continuum of metal tails; interface states are not forbidden.

**Q:** Can you show the counting in equations?

**A:** Use one orbital per layer. The metal ends at layer 0, the semiconductor begins at layer 1, their hoppings are $t_M$ and $t$, and the bond between them is $t_c$. Let $u_n$ be the incoming metal wave, $v_n$ the reflected or decaying metal solution, and $w_n$ the decaying semiconductor solution:

$$\psi_n=u_n+r\,v_n\;(n\le0),\qquad \psi_n=s\,w_n\;(n\ge1).$$

Each bulk solution can be continued one layer past its own end. The Schrödinger equation at layer 0 holds if the true neighbour term $t_c\psi_1$ equals the bulk term it replaces, and likewise at layer 1:

$$t_M(u_1+r v_1)=t_c\,s\,w_1,\qquad t\,s\,w_0=t_c(u_0+r v_0).$$

For majority spin these are two inhomogeneous equations for $r$ and $s$. For minority spin $u=0$. Multiplying the left side of one equation by the left side of the other, and the same for the right sides, gives

$$t_M t\,v_1w_0=t_c^2\,v_0w_1 .$$

Now define the end-site Green functions of the two separate pieces. A unit source on layer 1 of the isolated semiconductor requires $(E-\varepsilon_1)w_1-tw_2=1$, where $\varepsilon_1$ is the site energy. The bulk equation says that the left side equals $t w_0$. Hence $g_S=w_1/(t w_0)$, and similarly $g_M=v_0/(t_Mv_1)$. The minority condition becomes

$$1=t_c^2\,g_M(E)\,g_S(E). \tag{1}$$

In the common gap both functions are real, so this is one real equation for $E$, with isolated roots if any. For majority spin $g_M$ has an imaginary part while $g_S$ is real and nonzero, so (1) cannot hold. The determinant therefore does not vanish, and a solution exists at every $E$ in the semiconductor gap that lies in the majority band.

**Q:** That is one orbital per layer. Does the argument survive in a real crystal with many?

**A:** Yes, with matrices. Let $\tau$ be the hopping from semiconductor to metal. At fixed spin $\sigma$ and $k_\parallel$ the Green function obeys

$$(E-H_M)G_{MS}=\tau G_{SS},\qquad (E-H_S)G_{SS}=1+\tau^\dagger G_{MS},$$

with $E$ standing for $E+i\eta$, $\eta\to0^+$. Solve the first for $G_{MS}=g_M\tau G_{SS}$ and insert it:

$$G_{SS}=(E-H_S-\Sigma)^{-1},\qquad \Sigma=\tau^\dagger g_M\tau .$$

The spectral density is $A=i(G-G^\dagger)/2\pi$, where $G$ means $G_{SS}$. Write $G-G^\dagger=G\,[(G^\dagger)^{-1}-G^{-1}]\,G^\dagger$. The bracket is $\Sigma-\Sigma^\dagger-2i\eta$, so

$$A=\frac{1}{2\pi}G\,\Gamma\,G^\dagger+\frac{\eta}{\pi}GG^\dagger,\qquad \Gamma=i(\Sigma-\Sigma^\dagger)=2\pi\,\tau^\dagger\rho_M\tau, \tag{2}$$

where $\rho_M=i(g_M-g_M^\dagger)/2\pi$ is the spectral density of the separate metal. In the semiconductor gap $G$ is finite away from bound states, and the $\eta$ term vanishes. What remains is fed by metal states of the same spin, energy and $k_\parallel$. In the minority gap the metal has no continuum of such states. At most it has isolated surface levels, and once the bond is made these can only contribute to bound states.

For one orbital per layer, $\Sigma=t_c^2g_M$ acts on layer 1 alone. Dyson's equation, $G_{n1}=g_S(n,1)\,[1+t_c^2g_MG_{11}]$, gives at $n=1$ the result $G_{11}=g_S/(1-t_c^2g_Mg_S)$. Putting this back, $G_{n1}=g_S(n,1)/(1-t_c^2g_Mg_S)$. Equation (2) then reads

$$\rho_\sigma(n,E)=\frac{t_c^2\,|g_S(n,1)|^2\,\rho_{M\sigma}(E)}{|1-t_c^2g_{M\sigma}g_S|^2}. \tag{3}$$

The factor $g_S(n,1)$ is common to both spins. The metal enters through $\rho_{M\sigma}$ and the denominator. For a weak bond the density falls as $t_c^2$, as expected for tunnelling.

**Q:** How far do the tails reach?

**A:** Let the semiconductor layers have alternating site energies $\mp m$, with zero energy at midgap and layer spacing $d$. For a wave $e^{iqnd}$ the two site equations combine to $E^2-m^2=4t^2\cos^2 qd$. In the gap the left side is negative. Setting $qd=\pi/2+i\kappa d$ makes $\cos qd=-i\sinh\kappa d$, so

$$\sinh\kappa d=\frac{\sqrt{m^2-E^2}}{2t}. \tag{4}$$

Over two layers the amplitude changes by $e^{2iqd}=-e^{-2\kappa d}$, and the density by $e^{-4\kappa d}$. The tail is shortest at midgap and lengthens without limit as $E$ approaches a band edge.

We also need $g$ for the end of such a chain. Call the end-site energy $\varepsilon_1$ and the next $\varepsilon_2$, with $x=E-\varepsilon_1$ and $y=E-\varepsilon_2$. Removing the end site leaves a chain that starts with the other kind of site, so

$$g_1=\frac1{x-t^2g_2},\qquad g_2=\frac1{y-t^2g_1}.$$

With $P=t^2g_1g_2$ these say $g_1=(1+P)/x$ and $g_2=(1+P)/y$. Their product gives $xyP=t^2(1+P)^2$. In the gap $xy=-4t^2\sinh^2\kappa d$, and the roots are $P=-e^{\mp2\kappa d}$. Since $P$ is the amplitude factor over two layers, the decaying root is the right one:

$$g_1=\frac{1-e^{-2\kappa d}}{E-\varepsilon_1}. \tag{5}$$

Inside a band, put $P=xg_1-1$ into the same equation. This gives $t^2xg_1^2-xyg_1+y=0$, whose roots are complex for $0<xy<4t^2$. The retarded function has the negative imaginary part.

**Q:** Please put numbers in.

**A:** I choose round values: semiconductor gap 1.4 eV ($m=0.7$ eV), $t=3$ eV, $d=0.14$ nm, $t_M=1$ eV, $t_c=1.5$ eV. The metal alternates between sites A and B and ends with A. Their energies are $-2.25$ and $-0.75$ eV for majority spin, and $+0.25$ and $-0.25$ eV for minority spin. The minority gap is thus 0.5 eV wide, centred on semiconductor midgap. The first semiconductor layer is a low site, at $-0.7$ eV.

At $E=0$, (4) gives $\sinh\kappa d=0.7/6$, so $\kappa=0.83\ \mathrm{nm^{-1}}$. The density decays over $1/2\kappa=0.60$ nm, and (5) gives $g_S=0.297\ \mathrm{eV^{-1}}$.

For majority spin $x=2.25$ eV and $y=0.75$ eV, so $xy=1.69\ \mathrm{eV^2}$ lies in the band. The quadratic gives $g_M=0.375-0.439i\ \mathrm{eV^{-1}}$, hence $\rho_M=0.439/\pi=0.140\ \mathrm{eV^{-1}}$. The denominator of (3) is 0.648, and

$$\rho_\uparrow(1,0)=\frac{2.25\times0.297^2\times0.140}{0.648}=0.043\ \mathrm{eV^{-1}}$$

for one layer at one $k_\parallel$. Two layers further in it is 0.027, smaller by the factor $e^{-4\kappa d}=0.63$. Summed over all layers it is $0.21\ \mathrm{eV^{-1}}$.

For minority spin $g_M=-0.883\ \mathrm{eV^{-1}}$ is real, so $\rho_M=0$. The determinant $1-t_c^2g_Mg_S=1.59$ is not zero either, so there is no bound state at this energy. The minority density is zero.

**Q:** Is there evidence that does not use the Green function formula?

**A:** Diagonalize a finite chain with 80 semiconductor layers. With 1000 metal layers, 123 majority levels fall in the minority gap, at most 4.3 meV apart. With 2000 metal layers there are 248, at most 2.2 meV apart. They are filling in a continuum. The minority count is zero for both lengths.

The weights agree as well. Multiply each majority level's probability on layer 1 by $\cos^4(\pi E/0.5\ \mathrm{eV})$ and sum over the levels in the minority gap. The longer chain gives 0.0080905, and integrating (3) with the same weight gives 0.0080905. On layer 8 both give 0.0015702.

**Q:** What happens outside the minority gap?

**A:** Minority tails return wherever the minority metal has Bloch states. At $E=0.40$ eV, still in the semiconductor gap, both spins have a source, and the layer-1 densities are 0.009 for majority and $0.028\ \mathrm{eV^{-1}}$ for minority spin. In this model the minority tail is the larger one there, so majority-only tails belong to the minority gap and not to the contact as a whole.

**Q:** You said minority interface states are possible. When do they appear?

**A:** In this model the termination decides. By (5), $g$ has the sign of $E-\varepsilon_1$. Above, the minority metal ends on a high site ($g_M<0$) and the semiconductor starts on a low one ($g_S>0$). Their product is negative throughout the common gap, so (1) has no root.

Now start the semiconductor with its high site, at $+0.7$ eV. Both functions are negative. Each can be written $g(E)=\int\rho(E')/(E-E')\,dE'$, with no spectral weight in the gap. Its derivative is $-\int\rho(E')/(E-E')^2\,dE'<0$, so both magnitudes grow with $E$.

At the lower edge of the minority gap $g_M$ vanishes, because $\kappa_M$, the decay constant in the metal, goes to zero while $E-\varepsilon_1$ stays finite. Near the upper edge $1-e^{-2\kappa_Md}$ falls as $\sqrt{0.25\ \mathrm{eV}-E}$, more slowly than the denominator, so $|g_M|$ diverges. Since the metal gap lies inside the semiconductor gap, $g_S$ stays finite. The product $t_c^2g_Mg_S$ therefore rises from zero to infinity and crosses 1 once.

That minority state lies at 0.092 eV, and diagonalization of the finite chain finds one level at the same energy. If dispersion along the interface raises the minority A site by 0.10 eV at another $k_\parallel$, the state moves to 0.146 eV. Summed over $k_\parallel$, such states form a two-dimensional band with a continuous density. A measurement that does not resolve $k_\parallel$ may therefore see a minority continuum in the gap, although each state is bound to the interface.

**Q:** My materials do have spin-orbit coupling. How quickly does the result fail?

**A:** Away from a minority interface state, the minority amplitude starts at first order in the spin mixing, so its density starts at second order. With the low semiconductor site first, a spin-flip hopping $i\lambda\sigma_x$ of 0.05 eV in the metal gives a minority density of 0.7% of the majority density at midgap, summed over semiconductor layers.

An interface state changes this. Mixing in the metal couples it to the majority continuum and broadens it into a resonance. For weak mixing the width scales as $\lambda^2$, so the peak minority density scales as $1/\lambda^2$. With the high site first, the same 0.05 eV gives 21% at midgap, and near the resonance the minority density far exceeds the majority one.

For mixing in the semiconductor this model has a closed answer. Write

$$t+i\lambda\sigma_x=\sqrt{t^2+\lambda^2}\;e^{i\theta\sigma_x},\qquad \tan\theta=\lambda/t,$$

and substitute $\psi_n=e^{i(n-1)\theta\sigma_x}\phi_n$. The rotation cancels from every semiconductor bond and leaves layer 1 unchanged, so $\phi_n$ carries the injected majority spin. Rotating back gives amplitudes $\cos(n-1)\theta$ and $i\sin(n-1)\theta$, hence

$$\frac{\rho_\downarrow(n)}{\rho_\uparrow(n)}=\tan^2[(n-1)\theta].$$

For $\lambda=0.1$ eV this is zero on layer 1 and 5.6% on layer 8; summed over layers the ratio is 3.5% at midgap and 3.9% at 0.20 eV. In this model the spin turns as the tail decays, but that growth with depth belongs to the chosen term. In a three-state Kane model of GaAs at $k_\parallel=0$ (gap 1.42 eV, spin-orbit splitting 0.34 eV, mass 0.067, moment along the normal), the decaying wave instead carries a fixed opposite-spin admixture, about 1.4% at midgap, that does not grow with depth. Both values of $\lambda$ are rough scales, and a real crystal's spin-orbit term has a different form.

**Q:** And at room temperature?

**A:** Moments fluctuate, and a tilted moment also mixes the spins. Tilting only the last A moment statically, by an angle of cosine 0.95, gives a minority density of 5.0% of the majority density at midgap, with the low semiconductor site first. This is one example and not a thermal average. The ratio is 24% at 0.20 eV, and with the high site first, where an interface state is near, it is 94% at midgap. Thermal activation to a minority band edge depends on where the Fermi level lies in the minority gap. From the centre, as in this model, the factor is only $e^{-0.25/0.02585}\approx6\times10^{-5}$ at 300 K. With the Fermi level 0.10 eV from an edge it is about $2\times10^{-2}$, which is no longer negligible.

**Q:** How close is the model to an actual contact?

**A:** The parameters are in the rough regime of a Heusler half-metal such as NiMnSb on GaAs(001), but the model does not show that this particular interface is free of minority states. The gap, layer spacing and band-edge mass of 0.076 electron masses suit GaAs roughly. The metal's site energies and hoppings are round choices, and the heavy-hole band is missing.

The single $k_\parallel$ matters for the depth. If all $k_\parallel$ had equal sources and $\kappa=\sqrt{\kappa_0^2+k_\parallel^2}$, where $\kappa_0$ is the midgap value above, the local decay length 1 nm from the metal would be 0.33 nm instead of 0.60 nm. Band bending matters less: for a doping of $10^{17}\ \mathrm{cm^{-3}}$, 0.7 V of bending and a relative permittivity of 13, the depletion field is 0.14 MV/cm, or about 8 mV over 0.60 nm.

The assumption I would trust least in a device is the ideal interface. Intermixing, disorder or another termination can add minority states. When filled, such a state holds one electron per $k_\parallel$, shared between the two sides. For the model state at 0.092 eV, 0.23 of it lies in the semiconductor. In the same contact, the majority tails in the 0.5 eV window of the minority gap hold about 0.04. Within the semiconductor, one filled minority interface band can thus hold more charge than the majority tails in that window. Electron-magnon interactions can also put minority weight in the gap, and this independent-electron model does not size them.

The remaining values are in the numerical output below, where the minus sign on the zero minority density has no meaning.

## Computed values

```
semiconductor gap 1.40 eV; minority gap 0.50 eV
hoppings semi, metal, interface: 3.0, 1.0, 1.5 eV
layer spacing 0.14 nm; band-edge mass 0.0756 m_e
metal sites A,B majority (-2.25, -0.75) eV; minority (0.25, -0.25) eV
kappa at midgap 0.8315 1/nm; density decay length 0.6014 nm
density factor per two layers 0.6277
midgap gS 0.2967 1/eV; minority gM -0.8828 1/eV
midgap majority gM 0.3750 -0.4390 i 1/eV
midgap majority metal end density 0.1397 1/eV
majority |1-tc^2 gM gS|^2 0.6479
minority 1-tc^2 gM gS 1.5893
midgap majority density, layer 1: 0.04272 1/eV
midgap majority density, layer 2: 0.03385 1/eV
midgap majority density, layer 3: 0.02682 1/eV
midgap majority density, layer 8: 0.00837 1/eV
midgap majority density, all layers: 0.2057 1/eV
midgap minority density, formula: -0.0 1/eV
same, numerical maximum: 8.8e-08 1/eV (metal broadening 1e-06 eV)
layer 1 at 0.40 eV: majority 0.00893, minority 0.02797 1/eV
window weight layer 1: chain 0.0080905, formula 0.0080905
window weight layer 2: chain 0.0063026, formula 0.0063026
window weight layer 3: chain 0.0050911, formula 0.0050911
window weight layer 8: chain 0.0015702, formula 0.0015702
largest relative shift, metal 1000 to 2000 layers: 1.1e-10
1000 metal layers: levels in minority gap, majority 123, minority 0
  largest majority level spacing 4.347 meV
2000 metal layers: levels in minority gap, majority 248, minority 0
  largest majority level spacing 2.175 meV
other termination, A raised 0.00 eV: minority state 0.0921 eV
other termination, A raised 0.05 eV: minority state 0.1196 eV
other termination, A raised 0.10 eV: minority state 0.1460 eV
metal spin-orbit hopping 0.05 eV: min/maj 0.659 %
semi spin-orbit hopping 0.1 eV: min/maj all layers 3.500 %
  same, layer 8 only: 5.644 %
last A moment tilted, cosine 0.95: min/maj 5.04 %
kT at 300 K 25.85 meV; exp(-0.25 eV/kT) 6.3e-05
doping 1e+17 cm^-3, bending 0.7 V, eps_r 13.0
depletion field 0.140 MV/cm; drop over decay length 8.39 mV
k-averaged decay length at 1.0 nm: 0.329 nm
```
